# Zero-Current Field in Thin-Film Oxidation by Tunnelling and Ion Hopping: test program

```python
# Result under test: the field E in a thin oxide of thickness L obeys
#   J_e(E, L) = Z * J_i(E, L)      (zero net electric current),
# J_e = electron tunnelling flux from metal to oxygen, J_i = cation hopping flux.
# V = E*L is the potential drop (E > 0 drives cations outward), and the surface
# charge is sigma = eps*E. The root lies between V_D (zero ion flux) and
# V_M (zero electron flux).
# CHI0, CHIL: barrier above the metal Fermi level at the metal side, and above
# the oxygen level at the oxygen side. Units: nm, eV, V, s, elementary charge.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

np.seterr(all="ignore")  # rejected trial steps of the stiff solver may overflow
HBAR = sc.hbar / sc.e                                # eV s
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # hbar^2/2m, eV nm^2
T = 300.0
KT = sc.k * T / sc.e
CHI0, CHIL = 1.5, 2.5
Z, HALF, W, NU0 = 2, 0.25, 0.7, 1e12                 # HALF = half hop length
N_IN, N_OUT = 1e-5, 1e-8                             # ions per nm^2 at x=0, x=L
EPSR, VOL = 10.0, 0.02                               # VOL: oxide nm^3 per cation
EPS = EPSR * sc.epsilon_0 / sc.e * 1e-9              # e/(V nm)
RATE = NU0 * np.exp(-W / KT)
V_M = CHIL - CHI0


def one_way(phi, L):
    eta = 2 * L * np.sqrt(phi / H2M)
    return (phi / (4 * np.pi**2 * HBAR * L**2)
            * (1 + 3 / eta + 3 / eta**2) * np.exp(-eta))


def electron(V, L):
    return one_way(CHI0 + V / 2, L) - one_way(CHIL - V / 2, L)


def bern(u):
    return 1 + u / 2 if abs(u) < 1e-8 else -u / np.expm1(-u)


def ion(V, L, n0=N_IN, nL=N_OUT):
    u = Z * V / KT
    y = u * HALF / L
    shc = 1.0 if abs(y) < 1e-8 else np.sinh(y) / y
    return RATE * shc * 2 * HALF / L * (n0 * bern(u) - nL * bern(-u))


def nernst(n0=N_IN, nL=N_OUT):
    return -KT / Z * np.log(n0 / nL)


V_D = nernst()


def root(L, flux=electron):
    return brentq(lambda V: flux(V, L) - Z * ion(V, L), V_D, V_M,
                  xtol=1e-15, rtol=1e-14)


# ---- direct calculations from the definitions ----
GX, GW = np.polynomial.legendre.leggauss(400)
PX, PW = np.polynomial.legendre.leggauss(24)


def sea_flux(phi, L, depth=10.0):
    """Flux of a filled Fermi sphere through a flat barrier, in k space."""
    kf = np.sqrt(depth / H2M)
    k = kf * (GX + 1) / 2
    trans = np.exp(-2 * L * np.sqrt((phi + depth - H2M * k**2) / H2M))
    speed = 2 * H2M * k / HBAR
    f = 2 / (2 * np.pi)**3 * speed * np.pi * (kf**2 - k**2) * trans
    return np.sum(GW * f) * kf / 2


def electron_direct(V, L):
    return sea_flux(CHI0 + V / 2, L) - sea_flux(CHIL - V / 2, L)


def hop_direct(V, N, n0, nL):
    """Solve the N hop equations for the inner densities and the flux."""
    y = Z * V * HALF / (2 * HALF * N) / KT
    M, b = np.zeros((N, N)), np.zeros(N)
    for k in range(1, N + 1):          # n[k-1] e^y - n[k] e^-y - J/RATE = 0
        M[k - 1, N - 1] = -1
        if k == 1:
            b[0] -= n0 * np.exp(y)
        else:
            M[k - 1, k - 2] = np.exp(y)
        if k == N:
            b[k - 1] += nL * np.exp(-y)
        else:
            M[k - 1, k - 1] = -np.exp(-y)
    sol = np.linalg.solve(M, b)
    return RATE * sol[-1], sol[:-1]


def electron_full(V, L):
    """Trapezoidal WKB barrier, Fermi functions at T, over-barrier flow."""
    ex = np.linspace(-5.0, 4.0, 6001)
    pos = (PX + 1) / 2
    bar = np.maximum(CHI0 + V * pos[None, :] - ex[:, None], 0)
    trans = np.exp(-2 * L / np.sqrt(H2M) * (np.sqrt(bar) @ PW) / 2)
    supply = KT * (np.logaddexp(0, -ex / KT)
                   - np.logaddexp(0, (V - V_M - ex) / KT))
    f = trans * supply / (4 * np.pi**2 * HBAR * H2M)
    return np.sum((f[1:] + f[:-1]) / 2) * (ex[1] - ex[0])


# closed fluxes against the direct ones
err_e = err_i = 0.0
for L in (1.5, 3.0, 4.0):
    for V in (-0.05, 0.3, 0.8):
        err_e = max(err_e, abs(electron(V, L) / electron_direct(V, L) - 1))
        J, inner = hop_direct(V, round(L / (2 * HALF)), N_IN, N_OUT)
        err_i = max(err_i, abs(ion(V, L) / J - 1))
        assert np.all(inner <= N_IN * (1 + 1e-9))
assert err_e < 1e-6 and err_i < 1e-8

# monotonic fluxes, one root, root between the two zero-flux potentials
grid = np.linspace(-0.3, 1.2, 301)
for L in (2.0, 3.0, 4.0):
    je = np.array([electron_direct(V, L) for V in grid])
    assert np.all(np.diff(je) < 0)
    for n0, nL in ((N_IN, N_OUT), (N_OUT, N_IN)):
        ji = np.array([hop_direct(V, round(L / (2 * HALF)), n0, nL)[0]
                       for V in grid])
        assert np.all(np.diff(ji) > 0)
        change = np.where(np.diff(np.sign(je - Z * ji)) != 0)[0]
        assert len(change) == 1
        assert grid[change[0] + 1] > nernst(n0, nL) and grid[change[0]] < V_M

# limiting laws of the zero-temperature tunnelling flux; at 5 nm and 300 K
# thermally excited electrons, left out here, would carry most of the flux
L_thin, L_thick = 1.5, 5.0
eta = 2 * L_thin * np.sqrt((CHI0 + CHIL) / 2 / H2M)
slope_e = (1 / (4 * np.pi**2 * HBAR * H2M) * 2 * np.exp(-eta) * (eta + 1)
           * H2M / (4 * L_thin**2))
thin_law = Z * ion(V_M, L_thin) / slope_e
thin_num = V_M - root(L_thin)
assert abs(thin_law / thin_num - 1) < 0.02
y_d = Z * V_D * HALF / L_thick / KT
slope_i = (2 * RATE * N_IN * N_OUT * np.sinh(-y_d) / (N_IN - N_OUT) * Z / KT)
thick_law = electron(V_D, L_thick) / (Z * slope_i)
thick_num = root(L_thick) - V_D
assert abs(thick_law / thick_num - 1) < 0.01

# relaxation at fixed thickness from two different initial fields
L_fix, h = 3.0, 1e-5
V_fix = root(L_fix)


def net(V, L):
    return electron(V, L) - Z * ion(V, L)


tau = -EPS / (L_fix * (net(V_fix + h, L_fix) - net(V_fix - h, L_fix)) / (2 * h))
for V0 in (0.0, 1.1 * V_M):
    s = solve_ivp(lambda t, E: [net(E[0] * L_fix, L_fix) / EPS], (0, 100 * tau),
                  [V0 / L_fix], method="Radau", rtol=1e-8, atol=1e-11)
    assert s.success and abs(s.y[0, -1] * L_fix - V_fix) < 1e-6


# growth with charging followed in time, zero current NOT imposed
def motion(t, s):
    V = s[0] * s[1]
    return [VOL * ion(V, s[0]), net(V, s[0]) / EPS]


def reach(target):
    return lambda t, s: s[0] - target


marks = (2.0, 2.5, 3.0, 3.5)
events = [reach(m) for m in marks] + [lambda t, s: s[1]]
events[3].terminal = True
run = solve_ivp(motion, (0, 1e13), [L_thin, root(L_thin) / L_thin],
                method="Radau", rtol=1e-8, atol=1e-11, events=events)
assert run.status == 1
times = [run.t_events[i][0] for i in range(4)]
L_event, E_event = run.y_events[2][0]
imb_run = electron(L_event * E_event, L_event) / (
    Z * ion(L_event * E_event, L_event)) - 1
d = 1e-4
dEdL = (root(3 + d) / (3 + d) - root(3 - d) / (3 - d)) / (2 * d)
imb_law = EPS * VOL * dEdL / Z
assert abs(imb_run / imb_law - 1) < 0.03
t_quasi = quad(lambda L: 1 / (VOL * ion(root(L), L)), L_thin, 3.0,
               epsrel=1e-7, limit=200)[0]
assert abs(t_quasi / times[2] - 1) < 0.01
L_zero = brentq(lambda L: electron(0, L)
                - Z * RATE * (N_IN - N_OUT) * 2 * HALF / L, 2.0, 4.5)
L_zero_run = run.y_events[4][0][0]
assert abs(L_zero - L_zero_run) < 1e-3

# size of the electronic approximations
table = (1.5, 2.0, 2.5, 3.0, 3.5, 4.0)
V_tab = [root(L) for L in table]
V_full = [root(L, electron_full) for L in table]
shift = max(abs(a - b) for a, b in zip(V_tab, V_full))
assert shift < 0.05
V_ten = root(3.0, lambda V, L: 10 * electron(V, L))

print(f"barriers chi0, chiL = {CHI0}, {CHIL} eV; electron mass = free mass")
print(f"Z = {Z}; hop length 2a = {2*HALF} nm; W = {W} eV; nu = {NU0:.0e} 1/s")
print(f"T = {T} K; kT = {KT:.5f} eV; hop rate nu' = {RATE:.4f} 1/s")
print(f"ion densities n0, nL = {N_IN:.0e}, {N_OUT:.0e} per nm^2")
print(f"relative permittivity = {EPSR}; oxide volume per cation = {VOL} nm^3")
print(f"eps = {EPS:.5f} e/(V nm)")
print(f"V_M = {V_M:.4f} V; V_D = {V_D:.5f} V")
print(f"largest relative error, closed vs direct: J_e {err_e:.1e}, J_i {err_i:.1e}")
print("L nm | V volt | E V/nm | sigma e/nm^2 | J_i 1/(nm^2 s) | dL/dt nm/s")
for L, V in zip(table, V_tab):
    J = ion(V, L)
    print(f"{L:.1f} | {V:.5f} | {V/L:.5f} | {EPS*V/L:.5f} | {J:.4e} | {VOL*J:.4e}")
print("L nm | V with trapezoid barrier and finite temperature, volt | J_i ratio")
for L, V, Vf in zip(table, V_tab, V_full):
    print(f"{L:.1f} | {Vf:.5f} | {ion(Vf, L)/ion(V, L):.3f}")
print(f"largest shift of V at these six thicknesses = {shift*1e3:.2f} mV")
print(f"V at 3 nm with tenfold tunnelling flux = {V_ten:.5f} V")
print(f"at 3 nm: J_e = {electron(V_fix, 3.0):.4e} 1/(nm^2 s)")
print(f"at 3 nm: forward part = {one_way(CHI0+V_fix/2, 3.0):.4e} 1/(nm^2 s)")
print(f"at 3 nm: reverse part = {one_way(CHIL-V_fix/2, 3.0):.4e} 1/(nm^2 s)")
print(f"at 3 nm: eta forward = {6*np.sqrt((CHI0+V_fix/2)/H2M):.3f}")
print(f"at 3 nm: y = {Z*V_fix*HALF/3/KT:.4f}; u = {Z*V_fix/KT:.4f}")
print(f"at 3 nm: field relaxation time = {tau:.4e} s")
print(f"at 3 nm: dE/dL = {dEdL:.5f} V/nm^2")
print(f"at 3 nm: relative imbalance, law {imb_law:.4e}, time run {imb_run:.4e}")
print(f"thin limit 1.5 nm: V_M-V law {thin_law:.4e} V, root {thin_num:.4e} V")
print(f"thick limit 5 nm: V-V_D law {thick_law:.4e} V, root {thick_num:.4e} V")
print(f"charge reversal thickness: law {L_zero:.5f} nm, time run {L_zero_run:.5f} nm")
for m, t in zip(marks, times):
    print(f"time to grow from 1.5 to {m} nm = {t:.4e} s")
print(f"time to 3 nm with zero current imposed = {t_quasi:.4e} s")
conc = N_IN / (2 * HALF)
print(f"space-charge bound at 4 nm: potential {Z*conc*16/(8*EPS)*1e3:.4f} mV")
print(f"space-charge bound at 4 nm: field spread {Z*conc*4/EPS:.3e} V/nm")
print("tests ok")
```

Running it gives:

```
barriers chi0, chiL = 1.5, 2.5 eV; electron mass = free mass
Z = 2; hop length 2a = 0.5 nm; W = 0.7 eV; nu = 1e+12 1/s
T = 300.0 K; kT = 0.02585 eV; hop rate nu' = 1.7399 1/s
ion densities n0, nL = 1e-05, 1e-08 per nm^2
relative permittivity = 10.0; oxide volume per cation = 0.02 nm^3
eps = 0.55263 e/(V nm)
V_M = 1.0000 V; V_D = -0.08929 V
largest relative error, closed vs direct: J_e 1.1e-12, J_i 1.8e-15
L nm | V volt | E V/nm | sigma e/nm^2 | J_i 1/(nm^2 s) | dL/dt nm/s
1.5 | 0.99980 | 0.66654 | 0.36835 | 6.9052e+00 | 1.3810e-01
2.0 | 0.98700 | 0.49350 | 0.27273 | 2.4308e-01 | 4.8615e-03
2.5 | 0.70610 | 0.28244 | 0.15609 | 4.1010e-03 | 8.2020e-05
3.0 | 0.18533 | 0.06178 | 0.03414 | 5.2199e-05 | 1.0440e-06
3.5 | -0.04380 | -0.01251 | -0.00692 | 2.8841e-07 | 5.7682e-09
4.0 | -0.08878 | -0.02219 | -0.01227 | 6.2250e-10 | 1.2450e-11
L nm | V with trapezoid barrier and finite temperature, volt | J_i ratio
1.5 | 0.99982 | 1.000
2.0 | 0.98838 | 1.013
2.5 | 0.71693 | 1.087
3.0 | 0.19746 | 1.097
3.5 | -0.04014 | 1.237
4.0 | -0.08858 | 1.386
largest shift of V at these six thicknesses = 12.13 mV
V at 3 nm with tenfold tunnelling flux = 0.36744 V
at 3 nm: J_e = 1.0440e-04 1/(nm^2 s)
at 3 nm: forward part = 1.0442e-04 1/(nm^2 s)
at 3 nm: reverse part = 2.1214e-08 1/(nm^2 s)
at 3 nm: eta forward = 38.793
at 3 nm: y = 1.1948; u = 14.3377
at 3 nm: field relaxation time = 1.3034e+02 s
at 3 nm: dE/dL = -0.34423 V/nm^2
at 3 nm: relative imbalance, law -1.9023e-03, time run -1.9033e-03
thin limit 1.5 nm: V_M-V law 1.9600e-04 V, root 1.9550e-04 V
thick limit 5 nm: V-V_D law 1.7833e-09 V, root 1.7833e-09 V
charge reversal thickness: law 3.30872 nm, time run 3.30876 nm
time to grow from 1.5 to 2.0 nm = 3.2471e+01 s
time to grow from 1.5 to 2.5 nm = 1.3190e+03 s
time to grow from 1.5 to 3.0 nm = 1.1673e+05 s
time to grow from 1.5 to 3.5 nm = 1.5125e+07 s
time to 3 nm with zero current imposed = 1.1687e+05 s
space-charge bound at 4 nm: potential 0.1448 mV
space-charge bound at 4 nm: field spread 2.895e-04 V/nm
tests ok
```
